# Axial nanowire growth fed by sidewall diffusion to an absorbing tip

## 1. The case without loss

Consider a cylindrical nanowire of radius \(R\) and length \(L\) standing on a surface. Atoms land on its sidewall at a mean rate \(F\) per unit area and time. Suppose that none desorbs, none is built into the sidewall, and none passes through the base. In a steady state every atom that lands must leave through the tip.

The sidewall area is \(2\pi RL\), so the tip receives \(2\pi RLF\) atoms per unit time. If each adds a volume \(\Omega\) of crystal, spread over the cross-section \(\pi R^2\), the wire lengthens at the rate

\[
V_{\rm side}=\frac{\Omega\,2\pi RLF}{\pi R^2}=\frac{2\Omega F L}{R}.
\]

The factor \(2/R\) is the ratio of perimeter to cross-section. The factor \(L\) is the length of sidewall that feeds the tip. When adatoms have a finite lifetime, only part of the sidewall feeds the tip effectively, and \(L\) is replaced by \(z\tanh(L/z)\), where \(z\) is the diffusion length:

\[
V_{\rm side}=\Omega F\,\frac{2z\tanh(L/z)}{R}. \tag{1}
\]

The constant of proportionality is \(\Omega F\). Atoms that strike the tip directly are not included in (1) and are added in Section 5.

For a III-V compound grown with excess group V supply, the counted atom is the group III atom, and \(\Omega\) is the crystal volume per III-V pair. The algebra contains no \(\hbar\), electron charge or electron mass, so it reads the same in atomic units. Numbers are given in nm, s, eV and K.

## 2. Diffusion length and sidewall supply

**Hopping.** Let an adatom hop with rate \(k_h\) in each of the two axial directions, over a distance \(a\), and be lost with rate \(k_d\). If \(n(x)\) is the adatom density per unit area at height \(x\), hopping changes it at the rate

\[
k_h[n(x+a)+n(x-a)-2n(x)]
= k_ha^2n''+\frac{k_ha^4}{12}n''''+\dots
\]

The odd derivatives cancel because the two hop rates are equal. For a density varying on the scale \(z\), the second term is smaller than the first by about \(a^2/(12z^2)\), and it is dropped for \(a\ll z\). Hence

\[
D=k_ha^2,\qquad \tau=\frac1{k_d},\qquad
z=\sqrt{D\tau}=a\sqrt{\frac{k_h}{k_d}}. \tag{2}
\]

With \(k_h=\nu e^{-E_h/kT}\) and \(k_d=\nu e^{-E_d/kT}\), the common attempt rate \(\nu\) cancels:

\[
z=a\exp\!\left(\frac{E_d-E_h}{2kT}\right). \tag{3}
\]

If loss is by desorption, heating therefore shortens the diffusion length when \(E_d>E_h\): the adatom moves faster, but its lifetime falls by a larger factor.

**Beam.** Let a parallel beam carry \(J\) atoms per unit time through unit area normal to itself, at an angle \(\alpha\) to the wire axis. At azimuth \(\phi\), measured from the side facing the beam, the sidewall receives \(J\sin\alpha\cos\phi\) for \(|\phi|<\pi/2\) and nothing on the shaded half. The azimuthal mean is

\[
F=\frac{J\sin\alpha}{2\pi}\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi
=\frac{J\sin\alpha}{\pi}. \tag{4}
\]

This mean is all that the axial rate needs. The full surface balance contains the angular term \((D/R^2)\,\partial^2n/\partial\phi^2\). Its integral around the wire is the difference of \(\partial n/\partial\phi\) between \(\phi=2\pi\) and \(\phi=0\), which vanishes because \(n\) is periodic. The remaining terms are linear with coefficients independent of \(\phi\), as are the end conditions. The mean density thus obeys a one-dimensional equation with source \(F\), even if the density itself is uneven around the wire. Below, \(n\) denotes this mean.

## 3. Density and current

Measure \(x\) from the base, at \(x=0\), to the tip, at \(x=L\). The adatoms are assumed dilute, so that they neither block one another nor nucleate new layers. The wire is assumed to lengthen slowly enough for the density to stay steady at each length; Section 7 gives the correction. The balance and end conditions are

\[
Dn''-\frac n\tau+F=0,\qquad n'(0)=0,\qquad n(L)=0. \tag{5}
\]

The first condition says that no current crosses the base. The second says that the tip removes adatoms as soon as they arrive.

A constant solution is \(n=F\tau\), where landing balances loss. The difference \(n-F\tau\) obeys \(z^2(n-F\tau)''=n-F\tau\), so

\[
n=F\tau+A\cosh\frac xz+B\sinh\frac xz.
\]

The slope at \(x=0\) is \(B/z\), which gives \(B=0\). The tip condition gives \(A=-F\tau/\cosh(L/z)\). Therefore

\[
n(x)=F\tau\left[1-\frac{\cosh(x/z)}{\cosh(L/z)}\right]. \tag{6}
\]

The density falls toward the tip, so the current runs upward. Per unit length of perimeter, the current into the tip is

\[
I=-Dn'(L)=\frac{DF\tau}{z}\,\frac{\sinh(L/z)}{\cosh(L/z)}
=Fz\tanh\frac Lz, \tag{7}
\]

where the last step uses \(D\tau=z^2\). The two minus signs, one from the current law and one from (6), cancel. Multiplication by the perimeter \(2\pi R\) and the volume \(\Omega\), and division by \(\pi R^2\), gives (1).

**Capture probability.** The same current follows from asking where the captured atoms landed. Define

\[
p(x)=\frac{\cosh(x/z)}{\cosh(L/z)},
\]

which satisfies \(Dp''=p/\tau\), \(p'(0)=0\) and \(p(L)=1\). For any source \(S(x)\) in place of \(F\), multiply the balance by \(p\) and integrate by parts twice:

\[
\begin{aligned}
\int_0^L pS\,dx
&=-\int_0^L p\left(Dn''-\frac n\tau\right)dx\\
&=-D\,[pn'-p'n]_0^L-\int_0^L n\left(Dp''-\frac p\tau\right)dx\\
&=-Dn'(L).
\end{aligned} \tag{8}
\]

The last integral vanishes by the equation for \(p\). The boundary terms at the base vanish because both slopes do, and \(p'n\) vanishes at the tip because \(n(L)=0\). A unit source placed at \(x\) thus sends a current \(p(x)\) to the tip, so \(p(x)\) is the probability that an atom landing there is captured. For uniform \(S=F\), the integral of \(p\) is \(z\tanh(L/z)\), in agreement with (7).

## 4. Short and long wires

The fraction of sidewall atoms that reach the tip is

\[
\frac{I}{FL}=\frac{\tanh(L/z)}{L/z}. \tag{9}
\]

For \(L\ll z\), \(\tanh u\simeq u-u^3/3\), so

\[
V_{\rm side}\simeq\frac{2\Omega FL}{R}\left(1-\frac{L^2}{3z^2}\right).
\]

The leading term is the lossless result, and it contains no diffusion length. A growth rate measured in this regime therefore says little about \(z\).

For \(L\gg z\), \(\tanh(L/z)\simeq1-2e^{-2L/z}\), and the contribution saturates at \(2\Omega Fz/R\). Atoms landing many diffusion lengths below the tip are nearly all lost first. In both limits the contribution varies as \(1/R\) if \(F\), \(z\) and \(L\) are held fixed.

## 5. Total rate and growth time

Treat the tip as a flat disc that incorporates every atom striking it. Its direct growth rate is \(V_0=\Omega J\cos\alpha\). Equation (4) then gives \(\Omega F=V_0\tan\alpha/\pi\), and the total rate is

\[
\frac{dL}{dt}=V_0+b\tanh\frac Lz,\qquad
b=\frac{2zV_0\tan\alpha}{\pi R}. \tag{10}
\]

Here \(L\) is the exposed length, so (10) assumes that the substrate surface does not rise. If it rises at a rate \(V_s<V_0\), subtract \(V_s\) from the right-hand side; the growth times below then become longer. If \(V_s\ge V_0\), a wire with a reflecting base cannot emerge from \(L=0\), because it has no sidewall supply there.

To integrate (10) from \(L=0\) at \(t=0\), put \(u=L/z\) and \(Q=V_0\cosh u+b\sinh u\). Then

\[
t=z\int_0^{L/z}\frac{\cosh u}{Q}\,du .
\]

Since \(dQ/du=V_0\sinh u+b\cosh u\),

\[
V_0Q-b\frac{dQ}{du}=(V_0^2-b^2)\cosh u .
\]

Dividing by \((V_0^2-b^2)Q\) turns the integrand into a constant plus a logarithmic derivative. With \(Q(0)=V_0\),

\[
t=\frac{V_0L-bz\ln[\cosh(L/z)+(b/V_0)\sinh(L/z)]}{V_0^2-b^2}. \tag{11}
\]

For long wires the hyperbolic functions can overflow. Taking a factor \(e^{L/z}\) out of the logarithm gives the equivalent form

\[
t=\frac L{V_0+b}+\frac{bz}{b^2-V_0^2}
\ln\frac{1+b/V_0+(1-b/V_0)e^{-2L/z}}2. \tag{12}
\]

At \(b=V_0\), (11) and the second term of (12) become \(0/0\). There \(1+\tanh u=2/(1+e^{-2u})\), and direct integration gives

\[
t=\frac1{2V_0}\left[L+\frac z2\left(1-e^{-2L/z}\right)\right].
\]

Early on, while \(L\ll z\), (10) reduces to \(dL/dt=V_0+bL/z\), with solution \(L=(V_0z/b)(e^{bt/z}-1)\). Sidewall supply overtakes direct supply near \(L=V_0z/b=\pi R/(2\tan\alpha)\), provided this length is much smaller than \(z\). Later the rate tends to \(V_0+b\).

## 6. When the end conditions fail

**Tip that holds adatoms.** If the tip maintains a density \(\theta F\tau\) instead of zero, the amplitude in (6) becomes \(A=-(1-\theta)F\tau/\cosh(L/z)\). The current and \(V_{\rm side}\) are multiplied by \(1-\theta\). For \(\theta>1\) the tip feeds the sidewall.

**Base that exchanges adatoms.** Let a current \(j\) per unit perimeter enter through the base, positive into the wire. By linearity, add to (6) a source-free solution with \(-Dn'(0)=j\) and \(n(L)=0\):

\[
n_j=\frac{jz}{D}\,\frac{\sinh[(L-x)/z]}{\cosh(L/z)}.
\]

It carries \(j/\cosh(L/z)\) into the tip and raises the base density by \((jz/D)\tanh(L/z)\).

To find \(j\), let the wire stand alone on a wide substrate that receives \(F_s=J\cos\alpha\), without shadowing. Let the substrate have the same \(D\) as the sidewall but its own diffusion length \(z_s\), hence lifetime \(z_s^2/D\). Far from the wire its density is \(N_s=F_sz_s^2/D\). The axially symmetric solution that approaches \(N_s\) is

\[
n_s(r)=N_s-CK_0(r/z_s),
\]

where \(K_0\) and \(K_1\) are modified Bessel functions and \(K_0'=-K_1\). The current toward the wire at \(r=R\) is \(j=Dn_s'(R)=DCK_1(R/z_s)/z_s\). If the density is continuous at the base, with value \(N\), then \(C=(N_s-N)/K_0(R/z_s)\), so

\[
j=Dg(N_s-N),\qquad g=\frac{K_1(R/z_s)}{z_sK_0(R/z_s)}.
\]

On the wire side, \(N=F\tau[1-1/\cosh(L/z)]+(jz/D)\tanh(L/z)\). Inserting this and collecting the terms in \(j\) gives

\[
j=\frac{Dg\{N_s-F\tau[1-1/\cosh(L/z)]\}}{1+gz\tanh(L/z)}. \tag{13}
\]

The diffusion-fed rate becomes

\[
V_{\rm diff}=\frac{2\Omega}{R}\left[Fz\tanh\frac Lz+\frac{j}{\cosh(L/z)}\right]. \tag{14}
\]

The sign of \(j\) is the sign of the braces in (13). The substrate is a source if \(N_s\) exceeds the density at a reflecting base, and a sink if \(N_s\) is lower. That base density grows from zero with \(L\), so any substrate with \(N_s>0\) feeds a sufficiently short wire. If \(N_s<F\tau\), it becomes a sink once the wire is long enough. Equation (1) requires \(j=0\), for instance at a base that neither supplies nor accepts adatoms.

## 7. Correction for the moving tip

Let the tip advance at speed \(V\). The steady profile (6), now called \(n_0\), changes as \(L\) grows:

\[
\frac{\partial n_0}{\partial t}=V\frac{\partial n_0}{\partial L}
=\frac{VF\tau}{z}\,\frac{\cosh(x/z)\sinh(L/z)}{\cosh^2(L/z)}.
\]

Atoms used to fill this rising profile are missing from the tip current. To first order in \(V\), they act as a source \(-\partial n_0/\partial t\) in (8). Write \(s=\sinh(L/z)\) and \(c=\cosh(L/z)\). Since \(\int_0^L\cosh^2(x/z)\,dx=(L+zsc)/2\),

\[
\delta I=-\frac{VF\tau s}{zc^3}\,\frac{L+zsc}{2}.
\]

Division by \(I=Fzs/c\) gives

\[
\frac{\delta I}{I}=-\frac{V\tau}{2z}
\left[\tanh\frac Lz+\frac{L/z}{\cosh^2(L/z)}\right]. \tag{15}
\]

The steady treatment is good when the tip advances much less than \(z\) in one adatom lifetime.

## 8. Worked example

The inputs are round model parameters: \(R=50\) nm, \(T=850\) K, \(a=0.4\) nm, \(\nu=10^{13}\) s\(^{-1}\), \(E_h=0.85\) eV, \(E_d=2.00\) eV, \(\Omega=0.045\) nm\(^3\), \(V_0=0.20\) nm/s and \(\alpha=30^\circ\).

With \(kT=0.07325\) eV, (3) gives

\[
z=0.4\exp\!\left(\frac{1.15}{2\times0.07325}\right)\ \text{nm}
\simeq1026\ \text{nm}.
\]

The separate rates give \(D=1.46\times10^7\) nm\(^2\)/s and \(\tau=0.0722\) s. The fluxes are \(F_s=0.20/0.045=4.44\) nm\(^{-2}\)s\(^{-1}\) and \(F=F_s\tan30^\circ/\pi=0.817\) nm\(^{-2}\)s\(^{-1}\), so \(\Omega F=0.0368\) nm/s. At \(L=1000\) nm,

\[
V_{\rm side}=0.03676\times\frac{2\times1026.4\times0.7506}{50}
=1.13\ \text{nm/s}.
\]

Adding \(V_0\) gives 1.33 nm/s, or 4.8 µm/h. Equations (1), (9), (10) and (11) give:

| \(L\) (nm) | \(V_{\rm side}\) (nm/s) | total (nm/s) | captured | time (s) |
|---|---|---|---|---|
| 100 | 0.147 | 0.347 | 0.997 | 375 |
| 1000 | 1.13 | 1.33 | 0.770 | 1510 |
| 5000 | 1.51 | 1.71 | 0.205 | 3931 |

The first 100 nm take about a quarter of the time needed for 1000 nm, because the short wire has little sidewall to collect from. Between 1000 and 5000 nm the sidewall area grows fivefold, but \(V_{\rm side}\) rises by only a third, since the capture fraction falls.

**Base.** At \(L=1000\) nm the reflecting-base density is \(F\tau[1-1/\cosh(L/z)]=0.020\) nm\(^{-2}\). For \(z_s=100\) nm the substrate density is \(N_s=4.44\times100^2/(1.46\times10^7)=0.0030\) nm\(^{-2}\). The substrate is a sink at this length, and (14) lowers the diffusion-fed rate from 1.13 to 0.78 nm/s. At 300 nm the same substrate is still a weak source. For \(z_s=z\) the substrate density is \(F_s\tau=0.32\) nm\(^{-2}\), which is \(F_s/F=\pi\cot\alpha=5.4\) times \(F\tau\). The substrate is then a strong source, and the rate becomes 6.76 nm/s. All other inputs are held fixed. At \(L=5000\) nm the two rates are 1.49 and 1.60 nm/s, against 1.51 nm/s for a reflecting base: the factor \(1/\cosh(L/z)\) in (14) has made the tip nearly insensitive to the base.

**Tip.** A density fraction \(\theta=0.2\), chosen for illustration, lowers \(V_{\rm side}\) at 1000 nm to \(0.8\times1.133=0.91\) nm/s. Tip motion at the total rate of 1.33 nm/s changes the current by a fraction of only \(-5.5\times10^{-5}\), by (15).

**Temperature.** With the barriers, fluxes and \(L=1000\) nm held fixed, \(z\) is 1127 nm at 840 K and 937 nm at 860 K. The corresponding sidewall rates are 1.18 and 1.09 nm/s. The rate changes less than \(z\) does because

\[
\frac{d\ln[z\tanh(L/z)]}{d\ln z}=1-\frac{2L/z}{\sinh(2L/z)},
\]

which is about 0.43 here.

**Crowding and thickening.** At 1000 nm the reflecting-base density times \(a^2\) gives a coverage of 0.0032, so site blocking is small. With the open base and \(z_s=z\) the coverage there is about 0.04, and on the substrate far from the wire it is about 0.05, so the dilute assumption is less secure in that case. Loss by incorporation is another matter. If every lost adatom joined the sidewall instead of desorbing, the base would thicken at \(\Omega n(0)/\tau=\Omega F[1-1/\cosh(L/z)]\). This rate rises with \(L\), so its value at 1000 nm times the growth time is an upper bound within the fixed-radius model: 19 nm, or 38% of \(R\). The bound is loose, because the rate is much lower while the wire is short: integrated over the growth to 1000 nm, the thickening is about 4.5 nm, or 9% of \(R\). Growth on to 5000 nm would add more than \(R\) at the base, and the constant-radius cylinder would then be a poor description.

**Relation to real growth.** The temperature, radius, direct growth rate and micrometre-scale diffusion length lie in the rough regime of molecular-beam epitaxy of GaAs nanowires. The two barriers are chosen values, not established properties of GaAs; \(z\) depends only on their difference, while \(\tau\) depends on \(E_d\) and not on \(E_h\). The result is sensitive to this choice: a difference smaller by 0.3 eV would cut \(z\) to about 132 nm and \(V_{\rm side}\) at 1000 nm to about 0.19 nm/s. The loss channel is a model choice as well. The example desorbs \(n/\tau=0.28\) nm\(^{-2}\)s\(^{-1}\) at the base for \(L=1000\) nm and 4.4 nm\(^{-2}\)s\(^{-1}\) from the substrate, whereas the free evaporation flux of liquid Ga at 850 K, estimated from its vapour pressure, is only about 0.02 to 0.03 nm\(^{-2}\)s\(^{-1}\). On GaAs surfaces at this temperature incorporation is therefore the more likely loss. The wire then thickens, an unmasked substrate rises, and the temperature trend found above can reverse: with \(\tau\) held fixed, \(z\) rises from 958 nm at 840 K to 1098 nm at 860 K, and \(V_{\rm side}\) at 1000 nm rises from 1.098 to 1.165 nm/s. Real wires can exchange adatoms with the substrate, and in the two cases above that exchange moves the diffusion-fed rate at 1000 nm from 1.13 nm/s down to 0.78 or up to 6.76 nm/s. The upper figure assumes an isolated wire and a substrate with the same \(D\) and adatom lifetime as the sidewall. It is a sensitivity case, not an expected growth rate. Neighbouring wires can also shade the sidewall and compete for substrate adatoms, and a droplet at the tip need not collect like a flat disc; neither effect is sized here. The shadow that the wire itself casts on the substrate is also left out of (13). For \(z_s=100\) nm it lowers the diffusion-fed rate by about 6% at 100 and 300 nm and by about 1% at 1000 nm, and it moves the change from source to sink from about 337 to about 315 nm.

For use in a growth model, (1) is appropriate when base exchange is blocked, or when \(L\gg z\) and \(|j|/\cosh(L/z)\ll Fz\). It also needs a nearly empty tip, dilute adatoms, little thickening and \(V\tau\ll z\). For a short, isolated wire on an open substrate, (13) and (14) apply under the same four conditions, provided that the substrate has the same \(D\) as the sidewall and the density is continuous at the base; the substrate diffusion length must be obtained separately. If the two values of \(D\) differ, the base exchange must be derived again with both, because the rate can change severalfold.
